# Langmuir-Blodgett integration for cold ions converging between coaxial cylinders: a program that tests the result

```python
# Result under test: cold ions starting at rest, with zero field, on an outer
# cylinder of radius a and converging on a coaxial inner cylinder carry the
# current per length
#   I = (8 pi eps0/9) sqrt(2e/M) U^(3/2) / (r b^2),   s = ln(a/r),
#   3 b b'' + b'^2 - 4 b b' + b^2 = 1,   b = s + (2/5) s^2 + ...
# U: potential drop from emitter to radius r, M: ion mass. For a thin gap
# d = a - r the emitter current density tends to the planar Child value.
# Independent road: the flight of one ion, r'' = -k t / r, from Gauss's law.
from fractions import Fraction
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

e, eps0, kB = const.e, const.epsilon_0, const.k


def series_coefficients(n_max):
    c = [Fraction(0), Fraction(1)]
    for n in range(2, n_max + 1):
        total = Fraction(0)
        for i in range(2, n):
            j = n + 1 - i
            total += c[i] * c[j] * (3 * j * (j - 1) + i * j)
        for i in range(1, n):
            total -= 4 * (n - i) * c[i] * c[n - i]
        for i in range(1, n - 1):
            total += c[i] * c[n - 1 - i]
        c.append(-total / (n * (3 * n - 1)))
    return c


N_TERMS, S_START, S_END = 12, 0.1, 2.5
coef = series_coefficients(N_TERMS)


def series_start(s, n_terms=N_TERMS):
    b = sum(float(coef[n]) * s**n for n in range(1, n_terms + 1))
    db = sum(n * float(coef[n]) * s**(n - 1) for n in range(1, n_terms + 1))
    return np.array([b, db])


def lb_rhs(s, y):
    b, db = y
    return [db, (1 + 4 * b * db - b * b - db * db) / (3 * b)]


def integrate_lb(s0, y0, s1):
    return solve_ivp(lb_rhs, (s0, s1), y0, method="DOP853", rtol=1e-12,
                     atol=1e-15, max_step=0.02, dense_output=True)


main_solution = integrate_lb(S_START, series_start(S_START), S_END)
assert main_solution.success


def b_and_slope(s):
    return series_start(s) if s <= S_START else main_solution.sol(s)


def flight(delta):
    """Scaled time and speed of an ion after falling the distance delta*a."""
    def reached(t, y):
        return y[0] - delta
    reached.terminal = True
    run = solve_ivp(lambda t, y: [y[1], t / (1 - y[0])], (0, 5), [0.0, 0.0],
                    method="DOP853", rtol=1e-12, atol=1e-15, max_step=0.02,
                    events=reached)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0], run.y_events[0][0][1]


# Exact test of the series: expand the ion flight in u = t^3 with fractions.
# Sums start from Fraction(0) so that no division yields a rounded decimal.
ORDER = 8
ZERO = Fraction(0)


def multiply(p, q):
    out = [ZERO] * (ORDER + 1)
    for i, x in enumerate(p):
        for j, y in enumerate(q):
            if i + j <= ORDER:
                out[i + j] += x * y
    return out


radius = [Fraction(1)]
for n in range(1, ORDER + 2):
    known = sum((radius[n - m] * radius[m] * 3 * m * (3 * m - 1)
                 for m in range(1, n)), ZERO)
    radius.append((-(1 if n == 1 else 0) - known) / (3 * n * (3 * n - 1)))
speed = [-3 * (m + 1) * radius[m + 1] for m in range(ORDER + 1)]
log_ratio = [ZERO]
for n in range(1, ORDER + 1):
    known = sum((m * log_ratio[m] * radius[n - m] for m in range(1, n)), ZERO)
    log_ratio.append(-radius[n] - known / n)
b_series = [ZERO] * (ORDER + 1)
power = [Fraction(1)] + [ZERO] * ORDER
for n in range(1, ORDER + 1):
    power = multiply(power, log_ratio)
    b_series = [x + coef[n] * y for x, y in zip(b_series, power)]
left = [9 * x for x in multiply(multiply(b_series, b_series),
                                radius[:ORDER + 1])]
cube = multiply(speed, multiply(speed, speed))
right = [ZERO, ZERO] + [2 * x for x in cube[:ORDER - 1]]
assert all(isinstance(x, Fraction) for x in left + right)
assert left == right

print("series c2..c5:", ", ".join(str(coef[n]) for n in range(2, 6)))
print(f"start s0 = {S_START}, terms = {N_TERMS}, "
      f"last term = {float(coef[N_TERMS]) * S_START**N_TERMS:.1e}")

# Numerical integration against the ion flight.
print("a/r    s        b         b^2       J_a/J_Child")
worst = 0.0
for ratio in (1.01, 1.1, 1.5, 2.0, 3.0, 5.0, 10.0):
    s = np.log(ratio)
    b = b_and_slope(s)[0]
    t, v = flight(1 - 1 / ratio)
    b2_flight = 2 * v**3 * ratio / 9
    worst = max(worst, abs(b * b / b2_flight - 1))
    print(f"{ratio:<6g} {s:.5f}  {b:.5f}  {b * b:9.5f}  "
          f"{4 * np.sinh(s / 2)**2 / b**2:.5f}")
assert worst < 1e-7
print(f"largest relative difference of b^2 from ion flight: {worst:.1e}")

# Planar limit, with the current ratio taken from the ion flight.
print("x=d/a  J_a/J_Child (flight)  1-0.8x-0.02x^2  J_r/J_Child")
for delta in (0.2, 0.1, 0.05, 0.01, 0.001):
    t, v = flight(delta)
    current_ratio = 9 * delta**2 / (2 * v**3)
    expansion = 1 - 0.8 * delta - 0.02 * delta**2
    assert abs(current_ratio - expansion) < 0.05 * delta**3 + 1e-8
    print(f"{delta:<6g} {current_ratio:.7f}             {expansion:.7f}"
          f"       {current_ratio / (1 - delta):.7f}")

# Effect of a short starting series, and the two disturbance powers.
b_ref = b_and_slope(1.0)[0]
start_errors = []
for terms in (1, 2, 4, 6):
    short = integrate_lb(S_START, series_start(S_START, terms), 1.0)
    start_errors.append(abs(short.y[0, -1] / b_ref - 1))
    print(f"start with {terms} term(s): relative error of b at s=1: "
          f"{start_errors[-1]:.1e}")
assert all(x > y for x, y in zip(start_errors, start_errors[1:]))
s1, s2, kick = 1e-4, 1e-3, 1e-8
base = integrate_lb(s1, series_start(s1), s2).y[0, -1]
for p in (0.0, 1 / 3):
    moved = series_start(s1) + np.array([kick, p * kick / s1])
    growth = (integrate_lb(s1, moved, s2).y[0, -1] - base) / kick
    assert abs(growth / (s2 / s1)**p - 1) < 0.01
    print(f"disturbance power p={p:.3f}: measured "
          f"{np.log(growth) / np.log(s2 / s1):.3f}")

# Worked example: biased rod in a low-pressure hydrogen plasma, H2+ ions.
M = 2 * const.m_p + const.m_e
r_w, drop, Te, n_edge = 1e-3, 500.0, 3.0, 6e9 * 1e6


def sheath(mass):
    J = e * n_edge * np.sqrt(e * Te / mass)
    L2 = 4 / 9 * eps0 * np.sqrt(2 * e / mass) * drop**1.5 / J
    s = brentq(lambda x: np.exp(x) * b_and_slope(x)[0]**2 - L2 / r_w**2,
               0.05, 2.45, xtol=1e-13)
    return J, np.sqrt(L2), s, r_w * np.exp(s)


J_a, L, s_w, a = sheath(M)
I = 2 * np.pi * a * J_a
gap = a - r_w
b_w, db_w = b_and_slope(s_w)
E_w = drop / r_w * (4 * db_w / (3 * b_w) - 2 / 3)

# Energy at the rod from the ion flight in SI units.
k = e * I / (2 * np.pi * eps0 * M)
time_unit = (a * a / k)**(1 / 3)
t, v = flight(gap / a)
v_rod = v * a / time_unit
energy_flight = M * v_rod**2 / (2 * e)
assert abs(energy_flight / drop - 1) < 1e-7


def potential(depth):
    """Potential drop at the distance depth inside the sheath edge."""
    s = -np.log1p(-depth / a)
    b = b_and_slope(s)[0]
    return drop * (np.exp(s_w - s) * b * b / b_w**2)**(2 / 3)


# Transit time by quadrature, and the field from the total space charge.
# The substitution depth = gap*y^3 removes the singularity at the edge.
transit = quad(lambda y: 3 * gap * y * y
               / np.sqrt(2 * e * potential(gap * y**3) / M),
               0, 1, epsabs=0, epsrel=1e-9)[0]
assert abs(transit / (t * time_unit) - 1) < 1e-6
E_charge = I * transit / (2 * np.pi * eps0 * r_w)
assert abs(E_charge / E_w - 1) < 1e-6

print(f"rod radius {r_w * 1e3:.2f} mm, drop {drop:.0f} V, Te {Te:.1f} eV, "
      f"edge density {n_edge * 1e-6:.1e} cm^-3")
print(f"H2+ mass {M:.5e} kg, Bohm speed {np.sqrt(e * Te / M) * 1e-3:.3f} km/s")
print(f"edge current density {J_a * 0.1:.4f} mA/cm2")
print(f"planar Child thickness L {L * 1e3:.3f} mm, (L/r_w)^2 {(L / r_w)**2:.3f}")
print(f"solution: s {s_w:.5f}, b {b_w:.5f}, b' {db_w:.5f}")
print(f"sheath radius a {a * 1e3:.3f} mm, thickness {gap * 1e3:.3f} mm")
print(f"current per length {I * 10:.3f} mA/cm; with planar thickness "
      f"{2 * np.pi * (r_w + L) * J_a * 10:.3f} mA/cm")
print(f"field at rod {E_w * 1e-5:.3f} kV/cm; from space charge "
      f"{E_charge * 1e-5:.3f} kV/cm")
print(f"transit time {transit * 1e9:.2f} ns; "
      f"flight energy at rod {energy_flight:.4f} eV")
print(f"mid-gap drop fraction {potential(gap / 2) / drop:.4f}; "
      f"planar {0.5**(4 / 3):.4f}")


# Fuller sheath: Bohm entry speed, with or without Boltzmann electrons.
def fuller_drop(edge, temperature, electrons):
    density = J_a / (e * np.sqrt(e * temperature / M))
    kappa = edge**2 * e * density / (eps0 * temperature)

    def rhs(s, y):
        charge = np.exp(-s) / np.sqrt(1 + 2 * y[0])
        if electrons:
            charge -= np.exp(-2 * s - y[0])
        return [y[1], kappa * charge]
    run = solve_ivp(rhs, (0, np.log(edge / r_w)), [0.0, 0.0],
                    method="DOP853", rtol=1e-9, atol=1e-12)
    assert run.success
    return temperature * run.y[0, -1]


def fuller_radius(temperature, electrons):
    return brentq(lambda x: fuller_drop(x, temperature, electrons) - drop,
                  1.5 * r_w, 12 * r_w, xtol=1e-10)


a_speed = fuller_radius(Te, False)
a_full = fuller_radius(Te, True)
a_cold = fuller_radius(Te / 1000, True)
assert abs(a_cold / a - 1) < 0.02
assert abs(a_cold - a) < 0.2 * abs(a_full - a)
debye = np.sqrt(eps0 * Te / (e * n_edge))
print(f"edge Debye length {debye * 1e3:.4f} mm")
print(f"radius with Bohm speed {a_speed * 1e3:.3f} mm "
      f"({100 * (a_speed / a - 1):+.1f} %)")
print(f"radius with Bohm speed and electrons {a_full * 1e3:.3f} mm "
      f"({100 * (a_full / a - 1):+.1f} %), current "
      f"{2e1 * np.pi * a_full * J_a:.3f} mA/cm")
print(f"same model, Te/1000 at equal J_a: {a_cold * 1e3:.3f} mm "
      f"({100 * (a_cold / a - 1):+.2f} %)")

# Rough sizes of the other neglected effects.
# The angular energy below assumes a thermal T_ion/2 at the sheath edge. With
# a free path this long the presheath is collisionless too: ions then bring
# angular momentum from far away, and the mean angular energy at the rod can
# reach several percent of the drop.
pressure, T_gas, sigma = 1e-3 * const.torr, 300.0, 1e-19
free_path = kB * T_gas / (pressure * sigma)
print(f"pressure {pressure / const.torr * 1e3:.0f} mTorr, gas {T_gas:.0f} K, "
      f"cross section {sigma * 1e4:.0e} cm2: "
      f"free path {free_path * 100:.1f} cm, gap/path {gap / free_path:.4f}")
T_ion = 0.05
print(f"ion temperature {T_ion} eV, if thermal at edge: angular energy at rod / drop "
      f"{T_ion / 2 * (a / r_w)**2 / drop:.1e}")
J_heavy, L_heavy, s_heavy, a_heavy = sheath(1.5 * M)
assert abs(a_heavy / a - 1) < 1e-9
print(f"ion mass x1.5: radius {a_heavy * 1e3:.3f} mm, current "
      f"{2e1 * np.pi * a_heavy * J_heavy:.3f} mA/cm")
secondary = 0.1
print(f"secondary yield {secondary}: measured current "
      f"{I * 10 * (1 + secondary):.3f} mA/cm")
J_rod = J_a * a / r_w
heat = J_rod * drop
emissivity, work_function = 0.3, 4.5
T_rod = (heat / (emissivity * const.sigma))**0.25
richardson = 4 * np.pi * const.m_e * e * kB**2 / const.h**3
J_thermionic = richardson * T_rod**2 * np.exp(-work_function * e / (kB * T_rod))
print(f"heat flux at rod {heat * 1e-4:.3f} W/cm2; emissivity {emissivity}: "
      f"rod temperature {T_rod:.0f} K")
print(f"work function {work_function} eV: thermionic/ion current density "
      f"{J_thermionic / J_rod:.1e}")
print("PASS")
```

It prints:

```
series c2..c5: 2/5, 11/120, 47/3300, 31033/18480000
start s0 = 0.1, terms = 12, last term = 7.1e-24
a/r    s        b         b^2       J_a/J_Child
1.01   0.00995  0.00999    0.00010  0.99208
1.1    0.09531  0.09902    0.00981  0.92709
1.5    0.40547  0.47774    0.22824  0.73024
2      0.69315  0.91943    0.84535  0.59147
3      1.09861  1.72668    2.98144  0.44721
5      1.60944  3.14461    9.88856  0.32361
10     2.30259  6.08075   36.97550  0.21906
largest relative difference of b^2 from ion flight: 3.7e-13
x=d/a  J_a/J_Child (flight)  1-0.8x-0.02x^2  J_r/J_Child
0.2    0.8390332             0.8392000       1.0487915
0.1    0.9197808             0.9198000       1.0219787
0.05   0.9599477             0.9599500       1.0104713
0.01   0.9919980             0.9919980       1.0020182
0.001  0.9992000             0.9992000       1.0002002
start with 1 term(s): relative error of b at s=1: 3.6e-02
start with 2 term(s): relative error of b at s=1: 1.2e-03
start with 4 term(s): relative error of b at s=1: 3.5e-07
start with 6 term(s): relative error of b at s=1: 3.7e-11
disturbance power p=0.000: measured 0.000
disturbance power p=0.333: measured 0.334
rod radius 1.00 mm, drop 500 V, Te 3.0 eV, edge density 6.0e+09 cm^-3
H2+ mass 3.34615e-27 kg, Bohm speed 11.985 km/s
edge current density 1.1521 mA/cm2
planar Child thickness L 6.113 mm, (L/r_w)^2 37.369
solution: s 1.52019, b 2.85859, b' 3.10578
sheath radius a 4.573 mm, thickness 3.573 mm
current per length 3.311 mA/cm; with planar thickness 5.149 mA/cm
field at rod 3.910 kV/cm; from space charge 3.910 kV/cm
transit time 65.70 ns; flight energy at rod 500.0000 eV
mid-gap drop fraction 0.2501; planar 0.3969
edge Debye length 0.1662 mm
radius with Bohm speed 4.870 mm (+6.5 %)
radius with Bohm speed and electrons 5.663 mm (+23.8 %), current 4.099 mA/cm
same model, Te/1000 at equal J_a: 4.605 mm (+0.69 %)
pressure 1 mTorr, gas 300 K, cross section 1e-15 cm2: free path 31.1 cm, gap/path 0.0115
ion temperature 0.05 eV, if thermal at edge: angular energy at rod / drop 1.0e-03
ion mass x1.5: radius 4.573 mm, current 2.703 mA/cm
secondary yield 0.1: measured current 3.642 mA/cm
heat flux at rod 2.634 W/cm2; emissivity 0.3: rod temperature 1116 K
work function 4.5 eV: thermionic/ion current density 1.3e-10
PASS
```
